# Why the First Fourier Peak of Absorption Fine Structure Is Not the Bond Length

## Definitions and conventions

An atom that absorbs an X-ray photon above a core-level edge emits a photoelectron. Part of the electron wave is scattered back by neighbouring atoms and interferes with the outgoing wave at the absorber, so the absorption oscillates with photon energy. The fine structure \(\chi\) is this oscillation divided by the smooth absorption of the atom without neighbours. It is written as a function of the photoelectron wavenumber \(k\), defined by

\[
\frac{\hbar^2k^2}{2m}=\hbar\omega-E_0 ,
\]

where \(\hbar\omega\) is the photon energy, \(m\) the electron mass and \(E_0\) the energy origin. Distances are in Å and wavenumbers in Å\(^{-1}\).

For one shell of \(N\) equal neighbours at distance \(R\), and for electrons scattered once, the fine structure has the form

\[
\chi(k)=A(k)\sin[2kR+\varphi(k)],
\]

\[
A(k)=\frac{N S_0^2 f(k)}{kR^2}\,e^{-2\sigma^2k^2}e^{-2R/\lambda}.
\]

Here \(f>0\) is the backscattering amplitude, \(S_0^2\) a reduction factor, \(\sigma^2\) the variance of the distance and \(\lambda\) the mean free path. The phase \(\varphi\) collects what the wave gains inside the atoms: on leaving and re-entering the absorber, and on being turned back by the neighbour. The term \(2kR\) is the phase of free travel over the round trip.

The Fourier transform is taken as

\[
\tilde\chi(r)=\int k^nW(k)\,\chi(k)\,e^{-2ikr}\,dk ,
\]

with a window \(W\ge0\) and a power \(n\) that offsets the decay of \(\chi\). The factor 2 in the exponent makes \(r\) a one-way distance. The plotted quantity is \(|\tilde\chi(r)|\).

## The belief and its appeal

The belief is that the first peak of \(|\tilde\chi(r)|\) stands at the nearest-neighbour distance. The argument for it is short. The neighbour at \(R\) produces a wave \(\sin(2kR)\), a Fourier transform finds the frequency of a wave, and the frequency here is \(2R\). The horizontal axis is even labelled as a distance.

Much of this is sound. The transform does separate shells that are far enough apart, and a longer bond does move the peak outward. If \(\varphi\) were a constant, the conclusion would hold too. The fault lies in treating \(\varphi(k)\) as if it were one.

The frequency of an oscillation in \(k\) is the derivative of its whole argument:

\[
\frac{d}{dk}[2kR+\varphi(k)]=2R+\varphi'(k).
\]

Divided by 2, this gives the apparent distance \(R+\varphi'/2\). A phase that falls with \(k\) lowers the frequency and so shortens the apparent distance.

## Derivation for a linear phase

Let the phase be linear over the window,

\[
\varphi(k)=\varphi_0-2ak,\qquad a>0 .
\]

The argument of the sine becomes

\[
2kR+\varphi_0-2ak=2k(R-a)+\varphi_0 .
\]

The data therefore have the frequency of a bond of length \(R-a\) with a constant phase. This is visible before any transform. Zeros occur where \(2k(R-a)+\varphi_0\) is a multiple of \(\pi\), so neighbouring zeros are separated by

\[
\Delta k_0=\frac{\pi}{2(R-a)} .
\]

To locate the peak, write \(\sin\theta=(e^{i\theta}-e^{-i\theta})/(2i)\) and collect the positive factors in \(B(k)=k^nW(k)A(k)\ge0\). Then

\[
\tilde\chi(r)=\frac{1}{2i}\left[e^{i\varphi_0}G_-(r)-e^{-i\varphi_0}G_+(r)\right],
\]

\[
G_-(r)=\int B\,e^{2ik(R-a-r)}dk,
\]

\[
G_+(r)=\int B\,e^{-2ik(R-a+r)}dk .
\]

The modulus of an integral cannot exceed the integral of the modulus, so

\[
|G_-(r)|\le\int B(k)\,dk .
\]

Equality requires the exponential to have the same phase wherever \(B>0\). Since \(B\) is positive over an interval of \(k\), this happens for one value of \(r\):

\[
r_{\rm peak}=R-a .
\]

The constant \(\varphi_0\) is a common factor of \(G_-\) and drops out of its modulus. The shape of \(B\) sets the width and height of the peak but not the position of this maximum.

The term \(G_+\) remains. It oscillates in \(k\) with frequency \(K=2(R-a+r)\), which is \(4(R-a)\) at the peak. If \(B\) and \(B'\) vanish at both ends of the window, two integrations by parts leave no boundary terms, and

\[
|G_+|\le\frac{1}{K^2}\int|B''(k)|\,dk .
\]

A wide, smooth window makes this small. The result \(R-a\) thus holds up to a small correction from \(G_+\), which grows if the window is short or has sharp edges.

## A number for gallium arsenide

Consider the Ga K edge of GaAs, where each Ga atom has four As neighbours. The parameters are round values of a rough but realistic size: \(R=2.45\) Å, \(a=0.30\) Å, \(\varphi_0=2.0\), \(S_0^2=0.9\), \(\sigma^2=0.004\) Å\(^2\) and \(\lambda=8.0\) Å. The model amplitude is

\[
f(k)=\frac{0.6\ \text{Å}}{1+[(k-6.5)/5.0]^2},
\]

with \(k\) in Å\(^{-1}\). The window is \(W=\sin^2[\pi(k-3)/10]\) from 3 to 13 Å\(^{-1}\), and \(n=2\). This window and its first derivative vanish at both ends, as the estimate of \(G_+\) requires.

Over the window the phase falls from 0.20 to −5.80 rad, that is, by 6.0 rad. Free travel contributes \(2\times2.45\times10=49\) rad. The argument of the sine therefore advances by 43 rad, and the apparent distance is

\[
\frac{43}{2\times10}\ \text{Å}=2.15\ \text{Å}.
\]

Numerical integration of the full transform, including \(G_+\), puts the maximum at 2.150 Å, or 0.215 nm. Read as a bond length, this is 0.30 Å too short, an error of 12% of the true length. The mean spacing of the zeros of \(\chi\) is 0.7306 Å\(^{-1}\), which gives \(\pi/(2\times0.7306)=2.150\) Å as well. The transform has not displaced anything; it reports the frequency that is in the data.

At the true bond length the modulus has dropped to 0.61 of its peak value. Nothing in the plot marks that point. To see why the curve is still high there, let \(B\) be the \(\sin^2\) window alone, of width \(\Delta k\). With \(\sin^2\) written as a constant minus a cosine, integration gives

\[
|G_-|\propto\left|\frac{\sin x}{x\,(1-x^2/\pi^2)}\right|,\qquad x=\Delta k\,q,\quad q=r-(R-a),
\]

which is 1 at \(x=0\). For \(\Delta k=10\) Å\(^{-1}\) and \(q=0.30\) Å, \(x=3\) and the value is 0.53. The factor \(k^nA\) narrows \(B\) further and so broadens the peak, which raises the value to the computed 0.61. For the window alone the curve falls to one half at \(x=\pi\), or \(q=0.31\) Å. The shift is thus comparable with the half-width of the peak. The two must not be confused. The width limits the separation of neighbouring shells, whereas the shift is a systematic displacement of the centre. For a linear phase a longer data range narrows the peak but leaves the shift unchanged; for a curved phase, treated below, the shift depends on the range.

Two changes of the phase, with everything else held fixed, confirm the role of its slope. With \(\varphi=\varphi_0\) the peak is at 2.450 Å, the true bond length. With a phase that rises, \(a=-0.10\) Å, it is at 2.550 Å. The displacement to shorter distance is therefore not a property of Fourier transforms; it follows from the negative sign of \(\varphi'\).

By contrast, the following changes, made one at a time, moved the peak by at most 0.00007 Å from \(R-a\): other values of \(\varphi_0\), the powers \(n=1\) and \(n=3\), a doubled \(\sigma^2\), a mean free path proportional to \(k\), and a window from 4 to 11 Å\(^{-1}\).

## Why the absorber's phase falls

The fall of the absorber's part of \(\varphi\) with \(k\) has a mechanical reason, which is simplest to see for zero angular momentum. Let an electron cross a region of potential energy \(V(r)\), and define \(U(r)=-2mV(r)/\hbar^2\), which is positive for attraction. The local wavenumber is \(\sqrt{k^2+U}\). If the local wavenumber changes by only a small fraction over the length \(1/\sqrt{k^2+U}\), the phase gained relative to free travel is

\[
\delta(k)=\int_0^\infty\left[\sqrt{k^2+U(r)}-k\right]dr .
\]

Differentiation under the integral gives

\[
-\frac{d\delta}{dk}=\int_0^\infty\left[1-\frac{k}{\sqrt{k^2+U(r)}}\right]dr .
\]

For \(U>0\) the fraction is below 1, and the right-hand side is positive. The attractive region adds phase, but it adds less as the electron becomes faster.

The integral can also be read as a saving of time. With free speed \(v=\hbar k/m\) and local speed \(\hbar\sqrt{k^2+U}/m\), the time saved on one crossing is

\[
\int_0^\infty\left[\frac1v-\frac{m}{\hbar\sqrt{k^2+U}}\right]dr=-\frac1v\frac{d\delta}{dk}.
\]

Hence \(-d\delta/dk\) is the length of free path that would take the saved time. The electron returns early, as if the neighbour were closer.

The electron leaves and re-enters the absorber, which contributes \(2\delta_1\). The neighbour contributes the phase \(\theta\) of its backscattering amplitude. Apart from a constant, \(\varphi=2\delta_1+\theta\), and the apparent shortening is

\[
-\frac{\varphi'}{2}=-\delta_1'-\frac{\theta'}{2} .
\]

The argument above concerns the first term only, and it leaves out the centrifugal barrier met by an electron with angular momentum. A strong attraction can outweigh this barrier, but in a weak well the barrier can make the phase rise with \(k\) at low \(k\). The backscattering amplitude is a sum over many partial waves, so \(\theta\) is not simply twice one phase shift, and its slope need not be negative. The peak moves inward when the two terms together are positive.

A model well puts the semiclassical formula to the test. Take an attractive potential of depth 300 eV and the shape \(e^{-(r/b)^2}\) with \(b=0.5\) Å, and solve the radial Schrödinger equation for zero angular momentum by the Numerov method. At \(k=8\) Å\(^{-1}\) the solution gives \(-\delta'=0.172\) Å, and the semiclassical integral gives 0.173 Å. For a repulsive barrier of height 60 eV and the same width, the two values are −0.0627 and −0.0631 Å: the sign is reversed, as the formula requires.

These wells illustrate the absorber's part of the shift and are not potentials of Ga and As. In particular, an electron emitted from a K shell carries one unit of angular momentum, not zero.

## When the phase is curved

The same well shows that a linear phase is an approximation. At \(k=4\), 8 and 12 Å\(^{-1}\) the numerical values of \(-\delta'\) are 0.385, 0.172 and 0.095 Å. For \(k^2\gg U\), expansion of the square root gives

\[
-\frac{d\delta}{dk}\approx\frac{1}{2k^2}\int_0^\infty U(r)\,dr ,
\]

so the shortening fades at high wavenumber. The model has not reached this limit at 12 Å\(^{-1}\): the ratio of the last two values is 0.55, while the limiting law would give \((8/12)^2=0.44\).

A curved phase needs a rule for its effective slope. Let averages be taken with weight \(B(k)\), and split the phase into its weighted least-squares line and a remainder:

\[
\varphi(k)=\alpha+2s_0k+\rho(k),\qquad
s_0=\frac{\operatorname{Cov}(k,\varphi)}{2\operatorname{Var}(k)} .
\]

With this choice \(\operatorname{Cov}(k,\rho)=0\). Write \(r=R+s_0+t\). The resonant part of the transform is then, up to a constant phase, \(G(t)=\int B\,e^{i[\rho(k)-2kt]}dk\). Its squared modulus is a double integral over \(k\) and \(k'\):

\[
|G|^2=\iint BB'\cos[\rho-\rho'-2t(k-k')]\,dk\,dk' ,
\]

where a prime on \(B\) or \(\rho\) here means the value at \(k'\). The sine part cancels because it changes sign when \(k\) and \(k'\) are exchanged. For a small remainder and small \(t\), use \(\cos u\approx1-u^2/2\). For any two functions \(x\) and \(y\) of \(k\), the weighted mean of \((x-x')(y-y')\) is \(2\operatorname{Cov}(x,y)\). Therefore

\[
|G|^2\approx\left(\int B\,dk\right)^2\left[1-\operatorname{Var}(\rho)-4t^2\operatorname{Var}(k)\right].
\]

The term linear in \(t\) would be \(4t\operatorname{Cov}(k,\rho)\), which is zero. The maximum is at \(t=0\), and so

\[
r_{\rm peak}\approx R+\frac{\operatorname{Cov}(k,\varphi)}{2\operatorname{Var}(k)} .
\]

For \(\varphi=\varphi_0-2ak\) the covariance is \(-2a\operatorname{Var}(k)\), and \(R-a\) returns. For a curved phase the position now depends on the window and on the amplitude, because both enter the weight.

To test the rule, take \(\varphi=4\delta\) as an example of a curved phase, with \(\delta\) from the 300 eV well, and keep the amplitude, window and \(R\) of the GaAs example. This phase is a test function, not a model of the atom pair. The transform peaks at 2.081 Å, and the rule gives 2.080 Å. The shift is 0.369 Å. The local slope at \(k=8\) Å\(^{-1}\) alone would have predicted \(2\times0.172=0.344\) Å, which misses the shift by 0.025 Å. The dependence on the window is larger still: with the same phase, moving the upper end of the window from 13 to 10 or 16 Å\(^{-1}\) changes the shift from 0.369 to 0.456 or 0.314 Å.

## A case where the peak fails altogether

The derivation needs \(B\ge0\). Suppose the shell is split into two equal groups at \(R+d\) and \(R-d\), with \(d\) small enough for their amplitudes and phases to be taken as equal. Addition of the two sines gives

\[
\begin{aligned}
&\sin[2k(R+d)+\varphi]+\sin[2k(R-d)+\varphi]\\
&\qquad=2\cos(2kd)\,\sin(2kR+\varphi).
\end{aligned}
\]

The new amplitude contains \(\cos(2kd)\), which changes sign at \(k=\pi/(4d)\). This point lies below 13 Å\(^{-1}\) when \(d>0.06\) Å. If the weight happens to be antisymmetric about the centre of the window, \(G_-\) vanishes at \(r=R-a\), because the contributions from the two halves cancel. There is then a dip where the single-shell formula predicts a peak. With the amplitude and window of the example and \(d=0.098\) Å, which puts the sign change at 8 Å\(^{-1}\), the centre falls to 0.23 of the maximum and two humps appear 0.32 Å on either side of \(R-a\), far from \(\pm d\). A sign change inside the window does not always do this: for \(d=0.15\) and 0.20 Å a single peak remains at \(R-a\). The humps of such an unresolved split should therefore not be turned into distances by adding \(a\); that works only approximately, and only for groups separated by more than the peak width.

## The real material

The nearest-neighbour distance in GaAs is roughly 2.45 Å, and a shift of a few tenths of an ångström is of the usual size for first shells. The value \(a=0.30\) Å is nevertheless chosen, not calculated for this atom pair. Real phases are curved; in the test with \(\varphi=4\delta\), replacing the effective slope by a local one cost 0.025 Å. Other simplifications can be sized with the parameters of the example.

**Energy origin.** Suppose \(E_0\) is set too high by \(\Delta E=5\) eV. The true wavenumber is then \(\sqrt{k^2+2m\Delta E/\hbar^2}\approx k+m\Delta E/(\hbar^2k)\). The argument of the sine acquires an extra term \(2(R-a)m\Delta E/(\hbar^2k)\), which falls with \(k\). The numerical transform moves by a further −0.025 Å.

**Asymmetric disorder.** If the distribution of distances has a third cumulant \(C_3\), the average of \(e^{2ikd}\) over distances \(d\) contains the exponent \((2ik)^3C_3/6=-\tfrac43ik^3C_3\). Half the derivative of this phase is \(-2C_3k^2\). For \(C_3=10^{-4}\) Å\(^3\) and \(k=8\) Å\(^{-1}\), the centre of the window, it is −0.013 Å. With this cubic term added to the phase, the numerical peak also moves by −0.013 Å; a gamma-shaped distribution of distances with the same variance and \(C_3\), which carries higher cumulants as well, gives −0.012 Å. Agreement this close depends on the chosen \(k\), because the estimate grows as \(k^2\) while the peak responds to the weighted slope over the whole window.

**Thermal weighting.** Shorter distances in the thermal spread count more, because of the factor \(d^{-2}e^{-2d/\lambda}\). Its logarithm has the slope \(-2/R-2/\lambda\) at \(d=R\). A Gaussian of variance \(\sigma^2\), multiplied by an exponential of that slope, has its mean displaced by

\[
-2\sigma^2\left(\frac1R+\frac1\lambda\right)=-0.0043\ \text{Å},
\]

and the numerical average over distances agrees.

**Second shell.** In the zinc-blende lattice twelve Ga atoms lie at \(\sqrt{8/3}\,R=4.00\) Å. With the same \(f\) and \(\varphi\) and a variance of 0.010 Å\(^2\), their signal moves the first peak by −0.0005 Å.

Each of these effects is much smaller than 0.30 Å, but the first two matter if the bond length is wanted to 0.01 Å. Corrections for the curvature of the electron wave at the neighbour are left out and have not been sized. Multiple scattering is left out too. Its shortest path runs from the absorber over two neighbours and back, with half-length \((2.45+4.00+2.45)/2=4.45\) Å, well beyond the first peak.

## Recovering the bond length

If \(\varphi(k)\) is known, it can be removed inside the transform by multiplying the integrand by \(e^{-i\varphi(k)}\). The resonant part becomes

\[
\int B\,e^{i[2kR+\varphi-\varphi-2kr]}dk=\int B\,e^{2ik(R-r)}dk ,
\]

which has its maximum modulus at \(r=R\). In the example the corrected peak stands at 2.450 Å, or 0.245 nm. The correction is specific to one pair of elements, so a peak from a different neighbour on the same plot is not put right by it. An error \(\epsilon\) in the slope of \(\varphi\) leaves an error of \(\epsilon/2\) in the distance.

The phase may be calculated from atomic potentials, or the shift may be taken from a standard with the same absorber and neighbour and a known bond length \(R_s\). If its peak is at \(r_s\), then \(a=R_s-r_s\), and an unknown bond with its peak at \(r_u\) has

\[
R_u=r_u+(R_s-r_s).
\]

This requires the atomic phases to carry over from one material to the other, and it requires the same window, weighting and choice of energy origin, with similar disorder. Under these conditions the difference \(r_u-r_s\) is very nearly \(R_u-R_s\). An error in \(E_0\) shared by both materials cancels almost entirely: with the parameters used here, 5 eV changes the difference by only about 1%. That is the sound part of the belief: for the same atom pair, the peak can measure a change of bond length faithfully while its position, read alone, gives the wrong length.
